# Parameter-shift gradients for unitary coupled cluster: four energies or two

A unitary coupled-cluster circuit for a linear H$_4$ chain contains a gate that moves a spin-up electron from orbital 2 to orbital 4. At a test point, the energy changes with the angle of this gate at a rate of 8.238 eV/rad. Shifting the angle by $\pm\pi/4$ and subtracting the two energies gives 6.183 eV/rad. If a diagonal phase gate is added to each of the same two circuits, the difference becomes 8.238 eV/rad. This note explains why the first pair fails, why the second succeeds, and when four energies are needed.

## Scheme

The algebra uses atomic units, and angles are in radians. The circuit is a product of gates acting on a reference determinant $|\Phi_0\rangle$,
$$
|\psi(\boldsymbol\theta)\rangle=e^{\theta_N\kappa_N}\cdots e^{\theta_1\kappa_1}|\Phi_0\rangle ,\qquad \kappa=\tau-\tau^\dagger .
$$
Each $\tau$ is one spin-orbital excitation, such as $a_a^\dagger a_i$ or $a_a^\dagger a_b^\dagger a_ja_i$, with all indices distinct. For gate $k$ define $G=i\kappa_k$, which is Hermitian, and let $P_0$ project on the null space of $G$. Let $E(x)$ be the energy with $\theta_k$ replaced by $\theta_k+x$. Let $E_\pm(x)$ be the energy when, in addition, the phase gate $e^{\mp ixP_0}$ is placed next to gate $k$. The derivative $E'=\partial E/\partial\theta_k$ is given by three rules.

**Plain four-energy rule**, for any state and any Hermitian Hamiltonian:
$$
E'=c_1\left[E(\tfrac{\pi}{4})-E(-\tfrac{\pi}{4})\right]-c_2\left[E(\tfrac{3\pi}{4})-E(-\tfrac{3\pi}{4})\right],\quad c_{1,2}=\frac{2\pm\sqrt2}{4}.
$$

**Null-shift four-energy rule**, with the same generality:
$$
E'=\tfrac12\sum_{s=\pm}\left[E_s(\tfrac{\pi}{4})-E_s(-\tfrac{\pi}{4})\right].
$$

**Two-energy rule**, for real wave functions and real operators:
$$
E'=E_+(\tfrac{\pi}{4})-E_+(-\tfrac{\pi}{4}).
$$

The reduction to two therefore requires modified circuits. It is not a reduction to two plain shifts of the angle.

## Spectrum of the generator

Take the double excitation. Acting on a determinant, $\tau$ gives zero unless $i,j$ are filled and $a,b$ are empty. In that case it gives, up to a sign, the determinant with these occupations exchanged. A second application gives zero, so $\tau^2=0$. Moving there, back and there again equals moving once, so $\tau\tau^\dagger\tau=\tau$. Hence
$$
\kappa^2=\tau^2-\tau\tau^\dagger-\tau^\dagger\tau+(\tau^\dagger)^2=-Q,\qquad Q=\tau\tau^\dagger+\tau^\dagger\tau .
$$
$Q$ projects on the determinants that $\kappa$ can change, called active below. Since $\kappa$ maps this space into itself and annihilates the rest, $Q\kappa=\kappa$, and therefore $\kappa^3=-\kappa$. For the Hermitian generator, $G^2=-\kappa^2=Q$ and $G^3=-i\kappa^3=i\kappa=G$. Every eigenvalue obeys $g^3=g$, so $g\in\{0,1,-1\}$. The null projector is
$$
P_0=1-G^2=1-n_in_j(1-n_a)(1-n_b)-(1-n_i)(1-n_j)n_an_b ,
$$
where $n_p$ is an occupation number. It is diagonal in the determinant basis. Single excitations follow by dropping $j$ and $b$.

The gate itself has a closed form. In the exponential series, $\kappa^3=-\kappa$ reduces odd powers to $\pm\kappa$ and even powers to $\pm\kappa^2$:
$$
e^{\theta\kappa}=1+\kappa\left(\theta-\tfrac{\theta^3}{3!}+\cdots\right)+\kappa^2\left(\tfrac{\theta^2}{2!}-\tfrac{\theta^4}{4!}+\cdots\right)
=1+\sin\theta\,\kappa+(1-\cos\theta)\kappa^2 .
$$

## The plain rule

Let $|\phi\rangle$ be the state just after gate $k$, let $V$ be the product of all later gates, and let $\tilde H=V^\dagger HV$. Because $e^{x\kappa}=e^{-ixG}$,
$$
E(x)=\langle\phi|e^{ixG}\tilde He^{-ixG}|\phi\rangle .
$$
Split $|\phi\rangle=\sum_g|\phi_g\rangle$ into eigencomponents of $G$. Then
$$
E(x)=\sum_{g,g'}e^{ix(g-g')}\langle\phi_g|\tilde H|\phi_{g'}\rangle .
$$
The differences $g-g'$ are $0,\pm1,\pm2$, and $E(x)$ is real, so
$$
E(x)=A_0+A_1\cos x+B_1\sin x+A_2\cos2x+B_2\sin2x,\qquad E'=B_1+2B_2 .
$$

A symmetric difference removes the constant and the cosines:
$$
E(x)-E(-x)=2B_1\sin x+2B_2\sin2x .
$$
At $x=\pi/4$ this is $\sqrt2B_1+2B_2$. At $x=3\pi/4$ it is $\sqrt2B_1-2B_2$. Weighting the two differences by $c_1$ and $-c_2$ gives
$$
\sqrt2(c_1-c_2)B_1+2(c_1+c_2)B_2 .
$$
This equals $B_1+2B_2$ if $c_1-c_2=1/\sqrt2$ and $c_1+c_2=1$, which yields the stated weights.

Could two plain energies with fixed weights suffice? To cancel $A_0$ the weights must be $d$ and $-d$. To cancel $A_1$ the two shifts must have equal cosines, so apart from full turns they are $\alpha$ and $-\alpha$. The sine terms then require
$$
2d\sin\alpha=1,\qquad 2d\sin2\alpha=2 .
$$
Dividing gives $2\cos\alpha=2$, so $\sin\alpha=0$, which contradicts the first condition. Real wave functions do not help. Take two active determinants $|1\rangle,|2\rangle$ with $e^{x\kappa}|1\rangle=\cos x\,|1\rangle+\sin x\,|2\rangle$, one null determinant $|3\rangle$, and the real state $|\phi\rangle=a|1\rangle+b|3\rangle$ with $ab\neq0$. For a real symmetric $\tilde H$, expanding $E(x)$ gives $A_0=\tfrac12a^2(\tilde H_{11}+\tilde H_{22})+b^2\tilde H_{33}$, $A_1=2ab\tilde H_{13}$, $B_1=2ab\tilde H_{23}$, $A_2=\tfrac12a^2(\tilde H_{11}-\tilde H_{22})$ and $B_2=a^2\tilde H_{12}$. Each coefficient depends on its own combination of matrix elements, so all five can be chosen independently.

The pair at $\pm\pi/4$ gives $\sqrt2B_1+2B_2$, so its error is $(\sqrt2-1)B_1$. The frequency-one terms need $g-g'=\pm1$, and one of the two components must then be the null component. If $|\phi\rangle$ has no null component, $B_1=0$ and the plain pair is correct. This holds for the first gate on $|\Phi_0\rangle$, because the reference has its occupied indices filled and its virtual indices empty. In the example the plain pair for that gate agrees with the derivative to $10^{-10}$ eV/rad. Later gates act on a superposition, and the protection is lost in general.

## Removing the zero eigenvalue

Define $G_\pm=G\pm P_0$. Since $GP_0=G-G^3=0$ and likewise $P_0G=0$, the cross terms in the square vanish:
$$
G_\pm^2=G^2+P_0=1,\qquad G=\tfrac12(G_++G_-).
$$
The null space has been moved to eigenvalue $+1$ or $-1$. For any Hermitian $A$ with $A^2=1$, $e^{-ixA}=\cos x-i\sin x\,A$, and
$$
e^{ixA}\tilde He^{-ixA}=\cos^2x\,\tilde H+\sin^2x\,A\tilde HA+i\sin x\cos x\,[A,\tilde H].
$$
Subtracting the same expression at $-x$ leaves $i\sin2x\,[A,\tilde H]$. At $x=\pi/4$ the factor is one.

The operators $G$ and $P_0$ commute, so $e^{-ixG_\pm}=e^{x\kappa}e^{\mp ixP_0}$. This is the shifted gate with the extra phase, whose energy is $E_\pm(x)$. Therefore
$$
E_\pm(\tfrac{\pi}{4})-E_\pm(-\tfrac{\pi}{4})=i\langle\phi|[G,\tilde H]|\phi\rangle\pm i\langle\phi|[P_0,\tilde H]|\phi\rangle .
$$
Differentiating $E(x)$ at $x=0$ shows that the first term on the right is $E'$. Averaging over the two signs cancels the second term and gives the null-shift four-energy rule.

To see when one sign is enough, put $z=\langle\phi|P_0\tilde H|\phi\rangle$. Then $\langle\phi|\tilde HP_0|\phi\rangle=z^*$, and
$$
i\langle\phi|[P_0,\tilde H]|\phi\rangle=i(z-z^*)=-2\,\mathrm{Im}\,z .
$$
If $|\phi\rangle$ and $\tilde H$ are real in the determinant basis, $z$ is real and the term vanishes. This proves the two-energy rule.

Conjugation shows the same reduction as a symmetry. A real $\kappa$ gives $G^*=-G$, while $P_0^*=P_0$. Hence
$$
\left(e^{-ixG_+}\right)^*=e^{ix(-G+P_0)}=e^{-ixG_-}.
$$
Applied to a real state, the two shifted gates produce complex-conjugate states. A real symmetric $\tilde H$ assigns these equal energies, so $E_+(x)=E_-(x)$ and half of the four evaluations are duplicates.

The condition holds for the circuit above with real orbitals, real angles and a real Hamiltonian matrix, since every $\kappa$ is then a real matrix. The shifted circuits themselves are complex, so a simulator must use complex arrays for them.

## Pseudocode

```
function shifted_energy(theta, k, x, s):
    psi = reference determinant, complex
    for j = 1 ... N:
        angle = theta[j] + (x if j == k else 0)
        psi = exp(angle * kappa[j]) psi
        if j == k and s != 0:
            psi = exp(-i * s * x * P0[k]) psi
    return <psi|H|psi>

function gradient(theta, real_data):
    for k = 1 ... N:
        D = shifted_energy(theta, k, +pi/4, +1)
          - shifted_energy(theta, k, -pi/4, +1)
        if not real_data:
            D2 = shifted_energy(theta, k, +pi/4, -1)
               - shifted_energy(theta, k, -pi/4, -1)
            D = (D + D2) / 2
        grad[k] = D
    return grad
```

The phase may stand directly before or after gate $k$, since $P_0$ commutes with $\kappa_k$. It may not in general be moved past other gates. Because $P_0=1-Q$, one may apply $e^{ixQ}$ instead of $e^{-ixP_0}$; the two differ by a global phase. For a single excitation with one qubit per spin orbital and $n=(1-Z)/2$, $Q=(1-Z_iZ_a)/2$, so the extra gate is a two-qubit $ZZ$ rotation. For a double excitation it is a diagonal phase on two occupation patterns of four qubits.

If the gate is parametrized as $e^{-i\varphi G/2}$, then $\varphi=2\theta$. A shift of $\pi/4$ in $\theta$ is a shift of $\pi/2$ in $\varphi$, and $\partial E/\partial\varphi=\tfrac12\,\partial E/\partial\theta$.

## Worked example

The H$_4$ chain has a spacing of 1.00 angstrom and is treated in the STO-3G basis with restricted Hartree–Fock (RHF) orbitals. There are 36 determinants with two electrons of each spin, and the circuit has 8 single and 18 double excitations. All 26 angles are set to 0.20 rad. The energy there is $-28.996$ eV, far above the RHF value of $-57.104$ eV. The point serves to test derivatives and does not approximate the ground state.

The gate of the opening paragraph is number 7. Among the 26 gates, it is the one for which the plain pair errs most. Its harmonics are $B_1=-4.960$ eV and $B_2=6.599$ eV, so
$$
E'=-4.960+2(6.599)=8.238\ \text{eV/rad}.
$$
The plain pair gives
$$
E(\tfrac{\pi}{4})-E(-\tfrac{\pi}{4})=-26.158+32.341=6.183\ \text{eV/rad}.
$$
Its error of $-2.055$ eV/rad equals $(\sqrt2-1)(-4.960)$ eV/rad. The null component has a weight of only 0.073, but the frequency-one terms are linear in its amplitude, $\sqrt{0.073}=0.27$, so a small weight does not guarantee a small error.

The outer pair supplies the missing information:
$$
E(\tfrac{3\pi}{4})-E(-\tfrac{3\pi}{4})=-39.578+19.366=-20.212\ \text{eV},
$$
$$
E'=0.85355(6.183)+0.14645(20.212)=5.278+2.960=8.238\ \text{eV/rad}.
$$
With the null phase, two energies are enough:
$$
E_+(\tfrac{\pi}{4})-E_+(-\tfrac{\pi}{4})=-25.164+33.401=8.237\ \text{eV/rad}.
$$
The last digit reflects rounding of the inputs; the unrounded result is 8.2376 eV/rad, or 0.30273 hartree/rad. The energies $E_-(\pm\pi/4)$ equal $E_+(\pm\pi/4)$ in all printed digits, as the conjugation argument requires. Over all 26 gates, each of the three rules agrees with finite differences to about $10^{-10}$ eV/rad.

A quasi-Newton (BFGS) minimization from zero angles, driven by two-energy gradients, reaches $-58.9482$ eV, or $-2.16631$ hartree. This is 0.0022 eV above full configuration interaction (FCI) in the same basis, whereas RHF lies 1.8461 eV above it. The largest remaining derivative is $2.7\times10^{-4}$ eV/rad. The FCI reference is itself limited by the small basis, and it omits nuclear motion and relativistic effects.

## Cost

A gradient for $N$ gates takes $2N$ energies in the real case and $4N$ otherwise, here 52 and 104. The minimization used 18 gradients, hence 936 energies. The four-energy rules would need 1872 for the same number of gradients. Energies requested by the optimizer itself are not included.

Halving the number of circuits does not halve the number of measurements. Suppose that energy $j$ enters with weight $w_j$ and is averaged over $m_j$ shots, each with variance $\sigma^2$. The variance of the derivative is $\sigma^2\sum_jw_j^2/m_j$. With $M=\sum_jm_j$, the Cauchy–Schwarz inequality gives
$$
\Big(\sum_j|w_j|\Big)^2\le M\sum_j\frac{w_j^2}{m_j},
$$
with equality for $m_j\propto|w_j|$. The sum $\sum_j|w_j|$ is $2(c_1+c_2)=2$ for the plain rule, $4\times\tfrac12=2$ for the null-shift rule and $1+1=2$ for the two-energy rule. The best variance is $4\sigma^2/M$ in all three cases.

The plain rule reaches this value only if its inner pair receives the fraction $c_1=0.854$ of the shots. An equal split gives $4\times2(c_1^2+c_2^2)\,\sigma^2/M=6\sigma^2/M$. These comparisons assume the same $\sigma$ for every shifted circuit. In an actual calculation $\sigma$ depends on the state and on how $H$ is measured.

On a simulator that stores the state vector, the commutator formula can be evaluated directly as $E'=2\,\mathrm{Re}\langle\phi|\tilde H\kappa|\phi\rangle$. Shift rules are useful when only energies are accessible.

## Stability

The shifts are finite and there is no truncation error. If each energy carries an error of at most $\delta$, the derivative is wrong by at most $\delta\sum_j|w_j|=2\delta$. A central difference $[E(h)-E(-h)]/(2h)$ can amplify the same error to $\delta/h$, which is $100\delta$ for $h=0.01$ rad, and it has a truncation error as well.

## Failure modes

**Complex data.** The two-energy rule returns $E'-2\,\mathrm{Im}\,z$. For a random complex state and the generator of gate 7, it gives 3.364 eV/rad where the derivative is 3.452 eV/rad. A real state does not suffice if later gates make $\tilde H$ complex: with random diagonal phases after the gate, the rule gives $-0.982$ instead of $-0.634$ eV/rad. Both four-energy rules pass the numerical check in these two cases.

**Spin-summed generators.** The sum of the spin-up and spin-down versions of a single excitation has eigenvalues up to $\pm2$, so the energy can contain frequencies up to 4. For such a shared angle in the example, the plain four-energy rule gives 11.207 eV/rad instead of 13.002 eV/rad. The two parts act on different spin orbitals and commute, so the exponential of the sum is a product of two gates. By the chain rule, the derivative with respect to the shared angle is the sum of the two gate derivatives, which reproduces 13.002 eV/rad.

**One exponential of many excitations.** In $e^{T-T^\dagger}$, where $T$ is a sum of excitations with amplitudes, the terms do not commute in general. Changing one amplitude is then not a rotation by a single generator with eigenvalues $0,\pm1$, and the derivation does not apply. Replacing the exponential by a product restores the rules, but it defines a different ansatz, and the gradient belongs to that ansatz.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
H4 spacing: 1.00 angstrom; basis STO-3G
Determinants with two a and two b electrons: 36
Gates: 8 singles + 18 doubles = 26
RHF energy: -57.104344 eV
FCI energy: -58.950406 eV
Plain-rule weights c1, c2: 0.853553, 0.146447
All angles at test point: 0.20 rad
Energy at test point: -28.996256 eV
Largest deviation from finite differences over all gates:
  plain four-energy: 1.1e-10 eV/rad
  null four-energy:  1.1e-10 eV/rad
  two-energy:        1.1e-10 eV/rad
Selected gate: number 7, 2a -> 4a (a, b = spin)
Null-space weight at this gate: 0.072831
  harmonic A0: -29.360974 eV
  harmonic A1: 0.157184 eV
  harmonic B1: -4.960173 eV
  harmonic A2: 0.207534 eV
  harmonic B2: 6.598895 eV
  E(+1pi/4): -26.158305 eV
  E(-1pi/4): -32.341351 eV
  E(+3pi/4): -39.578387 eV
  E(-3pi/4): -19.365853 eV
  E_+(+1pi/4): -25.163574 eV
  E_+(-1pi/4): -33.401190 eV
  E_-(+1pi/4): -25.163574 eV
  E_-(-1pi/4): -33.401190 eV
Derivative, finite difference: 8.237617 eV/rad
Derivative, plain four-energy: 8.237617 eV/rad
Derivative, null four-energy:  8.237617 eV/rad
Derivative, two-energy:        8.237617 eV/rad
  the same in atomic units: 0.30272682 hartree/rad
Plain pair at pi/4 (wrong):    6.183046 eV/rad
First gate, plain pair minus derivative: 5.6e-11 eV/rad
Complex state: true 3.451717, two-energy 3.364414 eV/rad
Complex later gates: true -0.634380, two-energy -0.982253 eV/rad
Spin-summed single, top eigenvalue: 2.000000
  true derivative: 13.001615 eV/rad
  plain four-energy rule (wrong): 11.207410 eV/rad
  sum of two gate derivatives: 13.001615 eV/rad
Shot cost, plain four / null four / two: 4.0000 / 4.0000 / 4.0000
Optimization: 9 iterations, 18 gradients
Energies per gradient, two / four rule: 52 / 104
Energies for all gradients, two / four rule: 936 / 1872
Largest final derivative: 2.7e-04 eV/rad
Optimized energy: -58.948230 eV = -2.16630751 hartree
Optimized minus FCI: 0.002175 eV
RHF minus FCI: 1.846062 eV
checks complete
```
